# Determinant Monte Carlo for the attractive Hubbard model, balanced and imbalanced

## The decision

Before starting a determinant Monte Carlo run for paired fermions on a lattice, one fixes the channel of the auxiliary field, the time step, the interval at which the Green function is rebuilt, and whether the two spin species have equal chemical potentials. The last choice can decide whether statistical errors are controllable. With attraction and balanced spins the sampling weight is a square, so long runs on large lattices are possible at any filling. With imbalance this protection is gone, and the average sign must be measured before any other result is believed.

The model, with $k_B=1$ and energies in units of the hopping $t$, is

$$H=\sum_{ij\sigma}K_{ij}c^\dagger_{i\sigma}c_{j\sigma}-U\sum_i(n_{i\uparrow}-\tfrac12)(n_{i\downarrow}-\tfrac12)-\sum_\sigma\mu_\sigma N_\sigma .$$

Here $U>0$ is the attraction, $K$ is real, symmetric and the same for both spins, and $\mu_{\uparrow,\downarrow}=\mu\pm h$. There are $N$ sites. Call the first two terms $\hat K$ and $\hat V$.

## Choosing the time step

Divide the inverse temperature into $L$ slices, $\beta=L\Delta\tau$, and replace $e^{-\beta(\hat K+\hat V)}$ by $(e^{-\Delta\tau\hat K}e^{-\Delta\tau\hat V})^L$. The particle numbers commute with both terms, so the chemical potentials enter as a separate factor without further error.

This product looks first-order accurate, but equal-time averages do better. Let $S=e^{\Delta\tau\hat K/2}$ and $\mathcal T=S^{-1}e^{-\Delta\tau\hat V}S^{-1}$. Then

$$(e^{-\Delta\tau\hat K}e^{-\Delta\tau\hat V})^L=S^{-1}\mathcal T^LS,$$

because neighbouring factors $S^{-1}S^{-1}$ combine to $e^{-\Delta\tau\hat K}$ and the last $S^{-1}$ cancels against $S$. The symmetric product $\mathcal T^L$ differs from $e^{-\beta(\hat K+\hat V)}$ by $O(\Delta\tau^2)$ at fixed $\beta$. By cyclicity of the trace, an operator $O$ is averaged in the ensemble of $\mathcal T^L$ as

$$SOS^{-1}=O+\tfrac{\Delta\tau}{2}[\hat K,O]+O(\Delta\tau^2).$$

If $O$ is real symmetric, $[\hat K,O]$ is antisymmetric, and its trace with the real symmetric $\mathcal T^L$ vanishes. The error is therefore $O(\Delta\tau^2)$.

For a $2\times3$ open ladder with $U=4$, $\mu=-0.5$, $h=0$ and $\beta=3$, traces in the full Fock space give the pair structure factor defined below. Its time-step error is $0.0195$ at $\Delta\tau=0.125$ and $0.0049$ at half that step, a ratio of $3.95$. Relative to the limit $0.6015$, these errors are $3.2\%$ and $0.8\%$. The practical rule is to run two steps and extrapolate in $\Delta\tau^2$. Here

$$\frac{4(0.6015+0.0049)-(0.6015+0.0195)}{3}\approx0.6015 .$$

A small statistical error at one time step says nothing about this shift.

## Choosing the channel

The interaction must become a sum of one-body exponentials. On one site, try

$$e^{\Delta\tau U(n_\uparrow-\frac12)(n_\downarrow-\frac12)}=C\sum_{s=\pm1}e^{\lambda s(n_\uparrow+n_\downarrow-1)} .$$

An empty or doubly occupied site gives $e^{\Delta\tau U/4}=2C\cosh\lambda$. A singly occupied site gives $e^{-\Delta\tau U/4}=2C$. Hence

$$C=\tfrac12e^{-\Delta\tau U/4},\qquad \cosh\lambda=e^{\Delta\tau U/2}.$$

The identity holds on all four occupations. Attraction makes the right side of the second equation larger than one, so $\lambda$ is real. For the ladder, $\cosh\lambda=e^{0.25}$ and $\lambda=0.737$. With repulsion $\lambda$ would be imaginary, and the argument below would fail.

One can instead couple $s$ to $n_\uparrow-n_\downarrow$. The same comparison then requires a coupling $i\varphi$ with $\cos\varphi=e^{-\Delta\tau U/2}$. The two spins see complex-conjugate matrices, so at balance the weight is $|\det|^2$, which is also nonnegative. The density channel reaches this protection in real arithmetic and is used from here on.

## Why the balanced weight is a square

For a fixed field, each spin propagates independently. A one-body exponential obeys

$$e^{\sum c_i^\dagger A_{ij}c_j}\,c_j^\dagger\,e^{-\sum c_i^\dagger A_{ij}c_j}=\sum_i c_i^\dagger(e^A)_{ij},$$

since the commutator of the exponent with $c_j^\dagger$ is $\sum_ic_i^\dagger A_{ij}$. Successive exponentials therefore multiply their matrices, and one spin species is described by

$$B=B_L\cdots B_1,\qquad B_l=e^{-\Delta\tau K}e^{\lambda s_l},$$

where $s_l$ is the diagonal matrix of fields in slice $l$. The vacuum is unchanged. On $k$ particles the trace is the sum of the principal $k\times k$ minors of $B$, which equals the $k$th elementary symmetric polynomial $e_k$ of its eigenvalues $b_a$. With $z_\sigma=e^{\beta\mu_\sigma}$,

$$\sum_k z_\sigma^ke_k=\prod_a(1+z_\sigma b_a)=\det(1+z_\sigma B).$$

The factors $e^{-\lambda s}$ left over from the decoupling complete the weight:

$$W(s)=C^{NL}e^{-\lambda\sum s}\det(1+z_\uparrow B)\det(1+z_\downarrow B).$$

At $h=0$ the two determinants are the same real number, so

$$W(s)=C^{NL}e^{-\lambda\sum s}\,[\det(1+zB)]^2\ge0 .$$

Neither half filling nor a bipartite lattice was assumed. The argument uses only attraction, real hopping common to both spins, and equal chemical potentials.

The square does real work. On a triangle with hopping $-t$ on all three bonds, $U=6$, $\mu=0.5$, $\Delta\tau=0.5$ and $\beta=3$, all $2^{18}=262\,144$ fields can be enumerated, and $7.0\%$ of them have a negative one-spin determinant. A weight containing only one such determinant would be negative in these fields; the square is not. How much cancellation the negative fields would cause depends also on their size, which this count does not show.

## Updating one field

Define $G=(1+zM)^{-1}$, where $M=B_{l-1}\cdots B_1B_L\cdots B_l$ is the cyclic product with slice $l$ acting first. Cyclic reordering leaves the determinant unchanged. Flipping $s_{il}=s$ multiplies $M$ from the right by $1+\delta\,e_ie_i^T$, where $e_i$ is the unit vector of site $i$ and $\delta=e^{-2\lambda s}-1$. Thus

$$1+zM'=(1+zM)\left[1+\delta\,G\,zM\,e_ie_i^T\right],\qquad G\,zM=1-G .$$

The bracket is a rank-one change of the identity. Its determinant and its inverse give

$$R=1+\delta(1-G_{ii}),\qquad G'=G-\frac{\delta}{R}(1-G)e_i\,e_i^TG .$$

The bare factor changes from $e^{-\lambda s}$ to $e^{\lambda s}$. The total weight ratio is therefore

$$r=e^{2\lambda s}R_\uparrow R_\downarrow ,$$

which is $e^{2\lambda s}R^2$ at balance. A flip is accepted with probability $\min(1,|r|)$. The next slice is reached by $G\to B_lGB_l^{-1}$. Each accepted flip costs of order $N^2$ operations, so the updates in a sweep through $NL$ fields cost of order $N^3L$; the rebuilds described next come on top.

## Choosing the rebuild interval

The product $B$ contains widely separated scales. The free ladder has one-particle energies between $-(1+\sqrt2)$ and $1+\sqrt2$, a width of $4.83$. At $\beta=20$ the free propagator alone spans a factor $e^{96.6}\approx10^{42}$, while double precision holds about sixteen digits. Small scales added to large ones are lost, although $G$ needs them.

The cure keeps the scales in a diagonal matrix. Suppose the product so far is $QDT$, with $Q$ orthogonal and $D$ diagonal and positive. For the next factor $F$, form $FQD$, order its columns by decreasing norm with a permutation $\Pi$, and factorize:

$$FQD\,\Pi=Q'R_{\rm tri},\qquad D'=|{\rm diag}\,R_{\rm tri}|,\qquad T'=D'^{-1}R_{\rm tri}\Pi^TT .$$

Then $FQDT=Q'D'T'$. At the end, absorb $z$ into $D$ and write $D=D_bD_s$, where $D_b=\max(D,1)$ and $D_s=\min(D,1)$. Since $QQ^T=1$,

$$1+QDT=QD_b\left(D_b^{-1}Q^T+D_sT\right),$$

$$G=\left(D_b^{-1}Q^T+D_sT\right)^{-1}D_b^{-1}Q^T .$$

The large elements of $D$ do not enter this sum: both $D_b^{-1}$ and $D_s$ are at most one. Where one term of a row is tiny, the other is of ordinary size, and rounding away part of the tiny one does little harm. For one random field on the ladder at $\beta=20$, the largest error of an element of $G$, against high-precision arithmetic, is $2\times10^{-15}$. Direct multiplication gives an error of $0.8$, which makes the result useless.

Between rebuilds, each advance can enlarge an error in $G$ by the condition number of $B_l$, which is at most $e^{\Delta\tau w+2\lambda}$ for a free bandwidth $w$. Over twelve slices of the $\beta=3$ run the exponent is at most

$$12(0.125\times4.83+2\times0.737)\approx24.9 .$$

Starting from a rounding error of $10^{-16}$, this suggests a worst case near $10^{-5}$, apart from extra amplification by the flips, which is strongest when $R$ is small. The largest observed difference between the updated and the rebuilt $G$ was $2\times10^{-7}$. In practice, print this difference and shorten the interval if it approaches the accuracy required of the observables. Lowering the temperature at fixed $\Delta\tau$ calls for more factors in the rebuild, not necessarily for a shorter interval.

## Measuring pairing, and judging the error bar

For one spin and one field, let $X_{ij}=\langle c_j^\dagger c_i\rangle$. Moving $c_j^\dagger$ through the propagator and around the trace gives

$$X_{ij}=\sum_k(\delta_{ik}-X_{ik})(zB)_{kj},$$

so $X=zB(1+zB)^{-1}=1-G$. The density matrix is therefore $\rho_{ij}=\langle c_i^\dagger c_j\rangle=\delta_{ij}-G_{ji}$.

The pair structure factor is

$$P=\frac1N\sum_{ij}\langle c^\dagger_{i\uparrow}c^\dagger_{i\downarrow}c_{j\downarrow}c_{j\uparrow}\rangle .$$

Moving $c_{j\uparrow}$ past two fermion operators gives no sign, and the spins are independent in a fixed field. The estimator is thus $N^{-1}\sum_{ij}\rho^\uparrow_{ij}\rho^\downarrow_{ij}$. At balance it is a sum of squares. Its $i=j$ part is the double occupancy per site; the rest contains pair coherence between sites, but not only that. At $U=0$ it equals $N^{-1}\sum_{i\ne j}\rho_{ij}^2$, which is generally positive without any pairing. To isolate pairing correlations, subtract the same sum formed with the field-averaged density matrices.

The balanced ladder gives the following averages, with one standard error obtained from independent Markov chains. The reference is the Fock-space trace at the same $\Delta\tau=0.125$.

| Quantity | Monte Carlo | Reference |
|---|---|---|
| density | $0.550\pm0.003$ | $0.553$ |
| double occupancy | $0.195\pm0.002$ | $0.197$ |
| $P$ | $0.610\pm0.004$ | $0.621$ |

The first two agree within about one standard error. The third is low by $(0.6209-0.6103)/0.0038\approx2.8$ standard errors. This is inside the five-error tolerance of the test, but it is too large to be called close agreement.

There is a mechanism that can make such an error bar too optimistic. Let $D_1=\det(1+zB)$. Near a zero of $D_1$, elements of $G$ grow as $1/D_1$, so the estimator of $P$ grows as $1/D_1^2$ while the weight falls as $D_1^2$. If $D_1$ were a continuous variable with finite density at zero, the mean would contain $\int D_1^2D_1^{-2}\,dD_1$, which is finite. The second moment would contain $\int D_1^2D_1^{-4}\,dD_1$, which diverges. Ising fields on a finite grid keep the variance finite, but rare large values can still carry part of the mean, and a run that misses them comes out low. That this explains the ladder result is a conjecture; neither a statistical fluctuation nor incomplete equilibration is excluded. For pairing observables, measure at every slice, inspect the distribution over chains, and repeat with another seed before quoting a small error.

## What imbalance does to the sign

For $h\ne0$, let $b$ now denote the eigenvalues of $e^{\beta\mu}B$. The two determinants contribute

$$\prod_b(1+e^{\beta h}b)(1+e^{-\beta h}b).$$

A complex pair $b,b^*$ contributes squared moduli, and a positive $b$ contributes a positive factor. A negative eigenvalue $b=-a$ contributes $(1-e^{\beta h}a)(1-e^{-\beta h}a)$, which is negative when

$$e^{-\beta|h|}<a<e^{\beta|h|} .$$

If $m$ eigenvalues lie in this window and none on its edge, the sign of $W$ is $(-1)^m$. At $h=0$ the window is empty, which recovers the square theorem.

The rule also shows that sign loss need not grow steadily with $h$. Each $B_l$ has a positive determinant, so $\det B>0$ and the number of negative eigenvalues is even. Once the window holds all of them, $W$ is positive again. A sufficient field follows from matrix norms. Both $B$ and its inverse have norm at most $e^{\beta\|K\|+L\lambda}$, so every weight is positive for

$$|h|>|\mu|+\|K\|+\lambda/\Delta\tau .$$

For the triangle, $\|K\|=2$ and $\cosh\lambda=e^{1.5}$, so $\lambda=2.18$ and the bound is $0.5+2+4.36\approx6.9$. The actual eigenvalues at $\beta=2.5$ give a threshold of $3.52$. The bound weakens as the time step is refined: for small $\Delta\tau$, $\lambda\approx\sqrt{U\Delta\tau}$, and its last term grows as $\sqrt{U/\Delta\tau}$.

Full enumeration of the triangle at $\beta=3$ gives:

| $h$ | average sign | negative fields | magnetization |
|---|---|---|---|
| 0 | 1.000 | 0 | 0.000 |
| 1 | 0.999 | 7.0% | 0.005 |
| 2 | 0.976 | 7.3% | 0.086 |
| 3 | 0.969 | 4.5% | 0.413 |
| 4 | 1.000 | 0 | 0.643 |
| 5 | 1.000 | 0 | 0.726 |

Here the average sign is $\langle{\rm sgn}\rangle=\sum W/\sum|W|$, and the magnetization is $(N_\uparrow-N_\downarrow)/N$. The count of negative fields is a poor guide to the damage. The share of $\sum|W|$ in negative fields is $(1-\langle{\rm sgn}\rangle)/2$, which is $0.05\%$ at $h=1$ and $1.6\%$ at $h=3$. Of the fields tabulated, the sign is lowest at $h=3$, where the magnetization is already substantial. These values belong to the discretized model with its coarse step $\Delta\tau=0.5$ and are not continuous-time results.

## A geometry in which imbalance is harmless

An open chain with nearest-neighbour hopping $-t$, $t>0$, has no negative weight at any $h$. For large $n$, the matrix $1-\Delta\tau K/n$ is tridiagonal, with diagonal entries close to one and small nonnegative off-diagonal entries. Take a minor with rows $i_1<i_2<\dots$ and columns $j_1<j_2<\dots$. If $i_r<j_r$ for some $r$, the chosen rows up to $i_r$ have only zeros in the chosen columns after $j_r$, and the rows before $i_r$ have a zero in column $j_r$ too, because these entries lie at least two places off the diagonal. The minor is then the entry at $(i_r,j_r)$ times the minors formed by the earlier and by the later rows and columns. The case $i_r>j_r$ follows by transposition. Repeating this step shows that each minor is zero or a product of off-diagonal entries and principal minors, and the latter are positive for large $n$. All minors are therefore nonnegative. The Cauchy–Binet formula writes a minor of a product as a sum of products of minors, so the property survives the $n$th power and the limit $e^{-\Delta\tau K}$. It also survives multiplication by the positive diagonal field matrices. Every $e_k$ is then nonnegative, and $\det(1+zB)\ge1$ for both spins.

Removing one bond from the triangle produces such a chain. Enumeration at $h=1$ and $h=3$, with the other parameters unchanged, finds no negative field. The argument fails when the chain is closed into a triangle, because $K$ is then no longer tridiagonal. A good sign in an open-chain trial therefore gives no assurance for a two-dimensional lattice.

## Deciding whether an imbalanced run is affordable

Sample with $|W|$ and restore the sign afterwards:

$$\langle O\rangle=\frac{\sum W\,O}{\sum W}=\frac{\langle O\,{\rm sgn}\rangle_{|W|}}{\langle{\rm sgn}\rangle_{|W|}} .$$

Since ${\rm sgn}^2=1$, the variance of the sign is $1-\langle{\rm sgn}\rangle^2$. A relative error $\varepsilon$ on the denominator requires

$$M=\frac{1-\langle{\rm sgn}\rangle^2}{\langle{\rm sgn}\rangle^2\varepsilon^2}$$

independent samples. For the triangle at $h=3$ and $\varepsilon=0.01$ this is $0.06152/(0.9385\times10^{-4})\approx656$, a trivial cost. An average sign of $0.1$ would need about $10^6$ samples for the same accuracy, and observables may need more.

The signed run at $h=3$ gives a sign of $0.9678\pm0.0009$ against the enumerated $0.9688$. It gives a magnetization of $0.4159\pm0.0015$ against $0.4132$, a deviation of $1.9$ standard errors. The density, double occupancy and $P$ agree with their references within about one standard error.

The trend with temperature matters more than one affordable point. Write $\langle{\rm sgn}\rangle=Z/Z'$, with $Z=\sum W$ and $Z'=\sum|W|\ge Z$. If $-\ln(Z/Z')/(\beta N)$ tends to a positive constant, the sign decays exponentially with $\beta N$ and the cost grows as the inverse square of the sign. The triangle does not establish this regime. At $h=3$ the sign is $1.000$ up to $\beta=2$, then $0.993$ at $\beta=2.5$ and $0.969$ at $\beta=3$, while $-\ln\langle{\rm sgn}\rangle/\beta$ rises from $0.003$ to $0.011$. This series keeps $\Delta\tau=0.5$, so the number of slices grows from one to six along with $\beta$, and the perfect sign at small $\beta$ belongs to the coarse grid. For $L\le2$, $B$ is a product of two positive definite matrices and has no negative eigenvalue; for $L=3$ and $4$, $h=3$ lies above the threshold beyond which all weights are positive. A finer step at $\beta=2$ gives a sign below one. A good sign at high temperature or on a coarse time grid should therefore not be extrapolated to lower temperature or a finer step.

For an imbalanced project, first measure the sign on the intended lattice at several temperatures and fields, and estimate $M$ from the worst point needed. If it is unaffordable, shortening the rebuild interval will not help, because the cancellation belongs to the weights and not to rounding. Dropping the sign is no remedy either: it replaces the ensemble of $W$ by that of $|W|$, which describes a different problem. The numerical output below gives the values to more digits.

## Table of computed values

```
Ladder 2x3: U=4.0 t, mu=-0.5 t, beta=3.0 /t, dt=0.125 /t, L=24
field coupling lambda = 0.736905
density per site: MC 0.54962 +- 0.00344, same dt 0.55311, dt->0 0.54775
double occupancy: MC 0.19533 +- 0.00160, same dt 0.19673, dt->0 0.19170
pair structure factor: MC 0.61028 +- 0.00377, same dt 0.62093, dt->0 0.60145
pair factor time-step error: dt 1.948e-02, dt/2 4.930e-03, ratio 3.951
largest drift of updated G before recomputation = 2.0e-07
beta=20.0 /t, L=160: G error stabilized 2.0e-15, naive 7.7e-01
log|det| = 110.986632, error 2.8e-14
Triangle: U=6.0 t, mu=0.5 t, dt=0.5 /t, L=6, beta=3.0 /t, fields=262144
balanced: fraction of fields with negative one-spin determinant = 0.07036
h=0.0 t: average sign 1.00000, negative fields 0.00000, magnetization 0.00000
h=1.0 t: average sign 0.99908, negative fields 0.07040, magnetization 0.00536
h=2.0 t: average sign 0.97588, negative fields 0.07315, magnetization 0.08633
h=3.0 t: average sign 0.96875, negative fields 0.04536, magnetization 0.41316
h=4.0 t: average sign 1.00000, negative fields 0.00000, magnetization 0.64275
h=5.0 t: average sign 1.00000, negative fields 0.00000, magnetization 0.72580
h=3.0 t, beta=0.5 /t: average sign 1.00000, -ln(sign)/beta 0.00000 t
h=3.0 t, beta=1.0 /t: average sign 1.00000, -ln(sign)/beta 0.00000 t
h=3.0 t, beta=1.5 /t: average sign 1.00000, -ln(sign)/beta 0.00000 t
h=3.0 t, beta=2.0 /t: average sign 1.00000, -ln(sign)/beta 0.00000 t
h=3.0 t, beta=2.5 /t: average sign 0.99291, -ln(sign)/beta 0.00285 t
h=3.0 t, beta=3.0 /t: average sign 0.96875, -ln(sign)/beta 0.01058 t
eigenvalue sign rule, beta=2.5 /t, h=1.0 t: holds for 32768 fields, 960 negative
eigenvalue sign rule, beta=2.5 /t, h=3.0 t: holds for 32768 fields, 690 negative
beta=2.5 /t: all weights positive above h = 3.51868 t
open chain, h=1.0 t: negative fields = 0
open chain, h=3.0 t: negative fields = 0
signed MC, h=3.0 t: sign 0.96776 +- 0.00087, exact 0.96875
density per site: MC 1.22689 +- 0.00200, exact 1.22650
double occupancy: MC 0.40228 +- 0.00113, exact 0.40344
pair structure factor: MC 0.48947 +- 0.00170, exact 0.49036
magnetization per site: MC 0.41594 +- 0.00149, exact 0.41316
independent samples for 1 percent error of the sign = 656
```
